# The exchange-energy lower bound for magnetic textures of charge Q: a program that tests the result

```python
"""
Result under test: for a unit vector field m(x,y), constant far away,
    E_ex = A t Integral |grad m|^2 dx dy  >=  8 pi A t |Q|,
    Q = (1/4 pi) Integral m.(dm/dx x dm/dy) dx dy  (an integer).
A: exchange stiffness, t: film thickness, Q: topological charge.
Equality holds when w = (mx + i my)/(1 + mz) is meromorphic in x+iy or x-iy.
K: effective perpendicular anisotropy, D: interfacial chiral exchange (DMI).
Energies in eV, lengths in nm. Film parameters are illustrative. D is high for 1 nm of Co on Pt, and the
skyrmion radius and stability depend steeply on it.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp, trapezoid
from scipy.optimize import brentq
from scipy.special import j0, j1

pi = np.pi

# ---------- symbolic: completed square and Cauchy-Riemann form ----------
u, v, ux, uy, vx, vy = sp.symbols("u v ux uy vx vy", real=True)
n = 1 + u**2 + v**2
m_s = sp.Matrix([2*u/n, 2*v/n, (1 - u**2 - v**2)/n])
mx_s = m_s.diff(u)*ux + m_s.diff(v)*vx
my_s = m_s.diff(u)*uy + m_s.diff(v)*vy
grad2_s = mx_s.dot(mx_s) + my_s.dot(my_s)
q_s = m_s.dot(mx_s.cross(my_s))
for s in (1, -1):
    root = mx_s + s*m_s.cross(my_s)
    square = root.dot(root)
    assert sp.cancel(sp.together(square - grad2_s + 2*s*q_s)) == 0
    cauchy = 4*((ux - s*vy)**2 + (uy + s*vx)**2)/n**2
    assert sp.cancel(sp.together(square - cauchy)) == 0

# ---------- symbolic: charge density is a curl ----------
x, y = sp.symbols("x y", real=True)
th = sp.Function("th")(x, y)
ph = sp.Function("ph")(x, y)
m_a = sp.Matrix([sp.sin(th)*sp.cos(ph), sp.sin(th)*sp.sin(ph), sp.cos(th)])
q_a = m_a.dot(m_a.diff(x).cross(m_a.diff(y)))
curl = (sp.diff((1 - sp.cos(th))*ph.diff(y), x)
        - sp.diff((1 - sp.cos(th))*ph.diff(x), y))
assert sp.simplify(q_a - curl) == 0


# ---------- numerical textures, w = P/R ----------
def spin(P, R):
    norm = abs(P)**2 + abs(R)**2
    plane = 2*P*np.conj(R)/norm
    return np.array([plane.real, plane.imag, (abs(R)**2 - abs(P)**2)/norm])


nodes, weights = np.polynomial.legendre.leggauss(240)
rad = (1 + nodes)/(1 - nodes)
rad_weight = weights*2/(1 - nodes)**2*rad
n_ang = 240
ang = 2*pi*np.arange(n_ang)/n_ang
X = rad[:, None]*np.cos(ang)
Y = rad[:, None]*np.sin(ang)
area = rad_weight[:, None]*np.full(n_ang, 2*pi/n_ang)


def plane_integrals(texture):
    """Integral of |grad m|^2 and charge Q, by differences and quadrature."""
    h = 1e-3

    def derivative(ex, ey):
        def f(k):
            return texture(X + k*h*ex, Y + k*h*ey)
        return (8*(f(1) - f(-1)) - (f(2) - f(-2)))/(12*h)

    m = texture(X, Y)
    dx, dy = derivative(1, 0), derivative(0, 1)
    grad2 = np.sum(dx**2 + dy**2, axis=0)
    q = np.sum(m*np.cross(dx, dy, axis=0), axis=0)
    return np.sum(area*grad2), np.sum(area*q)/(4*pi)


def winding_sum(texture, cores):
    """Total winding of the in-plane angle around the points m = -z."""
    a = np.linspace(0, 2*pi, 401)
    total = 0
    for c in cores:
        assert texture(np.array([c.real]), np.array([c.imag]))[2, 0] < -1 + 1e-12
        m = texture(c.real + 0.01*np.cos(a), c.imag + 0.01*np.sin(a))
        phase = np.unwrap(np.angle(m[0] + 1j*m[1]))
        total += int(round((phase[-1] - phase[0])/(2*pi)))
    return total


def one_core(size):
    return lambda x, y: spin(size + 0j*x, x + 1j*y)


def two_cores(x, y):
    z = x + 1j*y
    return spin(0.9*(z + 0.3j), (z - 0.8)*(z + 0.6 - 0.5j))


def three_cores(x, y):
    z = x - 1j*y
    return spin(1 + 0*z, (z - 0.9)*(z + 0.7j)*(z + 0.8 - 0.4j))


stretch = 2.0


def stretched(x, y):
    return spin(1 + 0j*x, x + 1j*stretch*y)


def opposite_pair(x, y):
    z = x + 1j*y
    return spin(1 + 0*z, (z - 1)*(np.conj(z) + 1))


cases = [
    ("one core, R=1", one_core(1.0), [0j], 1, True),
    ("one core, R=2", one_core(2.0), [0j], 1, True),
    ("two cores", two_cores, [0.8 + 0j, -0.6 + 0.5j], 2, True),
    ("three cores, conjugate", three_cores,
     [0.9 + 0j, 0.7j, -0.8 - 0.4j], -3, True),
    ("stretched core", stretched, [0j], 1, False),
    ("opposite pair", opposite_pair, [1 + 0j, -1 + 0j], 0, False),
]
print("Textures: charge Q and E_ex/(8 pi A t), dimensionless")
for name, texture, cores, charge, saturates in cases:
    energy, Q = plane_integrals(texture)
    assert abs(Q - charge) < 1e-5
    assert -winding_sum(texture, cores) == charge
    assert energy > 8*pi*abs(Q) - 1e-4
    if saturates:
        assert abs(energy - 8*pi*abs(charge)) < 1e-4
    else:
        assert energy > 8*pi*abs(charge) + 0.1
    if name == "stretched core":
        assert abs(energy - 4*pi*(stretch + 1/stretch)) < 1e-4
    print(f"  {name}: Q = {Q:.4f}, energy = {energy/(8*pi):.4f}")
print(f"Stretch factor: {stretch:.1f}")

# ---------- film example ----------
A, t, K, D = 0.1, 1.0, 0.003, 0.018
Ms, a_lat, T = 1.0e6, 0.25, 300.0
eV = const.e
bound = 8*pi*A*t
print(f"Exchange stiffness A: {A:.3f} eV/nm")
print(f"Film thickness t: {t:.2f} nm")
print(f"Effective anisotropy K: {K:.4f} eV/nm^3")
print(f"Interfacial DMI D: {D:.4f} eV/nm^2")
print(f"Magnetization: {Ms/1e3:.0f} kA/m")
print(f"Atomic spacing: {a_lat:.2f} nm")
print(f"Temperature: {T:.0f} K")
print(f"Bound for |Q|=1: {bound:.4f} eV")
print(f"Bound for |Q|=1, converted: {bound*eV:.3e} J")

# Radial skyrmion: polar angle pi at the centre, 0 far away.
r_min, r_max = 0.01, 80.0


def radial_equation(r, f):
    angle, slope = f
    bend = np.sin(2*angle)/2*(1/r**2 + K/A)
    return np.vstack([slope, -slope/r - D/A*np.sin(angle)**2/r + bend])


def ends(fa, fb):
    return np.array([fa[0] - pi - r_min*fa[1], fb[0]])


mesh = np.geomspace(r_min, r_max, 600)
wall = pi*D/(4*K)
R_guess = pi*D*np.sqrt(A/(16*A*K**2 - pi**2*D**2*K))
guess = 2*np.arctan2(np.sinh(R_guess/wall), np.sinh(mesh/wall))
solution = solve_bvp(radial_equation, ends, mesh,
                     np.vstack([guess, np.gradient(guess, mesh)]),
                     tol=1e-7, max_nodes=30000)
assert solution.success
r = np.linspace(r_min, r_max, 4001)
angle, slope = solution.sol(r)
assert angle[0] > 3.1 and np.all(np.diff(angle) < 1e-7)
sn, cs = np.sin(angle), np.cos(angle)


def film_energy(density):
    return 2*pi*t*simpson(r*density, x=r)


E_ex = film_energy(A*(slope**2 + sn**2/r**2))
E_dmi = film_energy(D*(slope + sn*cs/r))
E_anis = film_energy(K*sn**2)
E_total = E_ex + E_dmi + E_anis
excess = film_energy(A*(slope + sn/r)**2)
assert abs(E_ex - bound - excess) < 2e-4
assert abs(E_dmi + 2*E_anis) < 1e-3*E_anis
assert E_ex > bound > E_total
radius = brentq(lambda s: solution.sol(s)[0] - pi/2, 0.1, 60)
print(f"Skyrmion radius (mz=0): {radius:.2f} nm")
print(f"Skyrmion exchange energy: {E_ex:.4f} eV")
print(f"Exchange excess from the square: {excess:.4f} eV")
print(f"Skyrmion DMI energy: {E_dmi:.4f} eV")
print(f"Skyrmion anisotropy energy: {E_anis:.4f} eV")
print(f"Skyrmion total energy: {E_total:.4f} eV")
print(f"Bound minus total energy: {bound - E_total:.4f} eV")

# ---------- nonlocal magnetostatics on the fixed profile ----------
dip = const.mu_0*Ms**2/2/eV*1e-27
k = np.linspace(1e-6, 4.0, 801)
rs, dz, mr = r[::2], cs[::2] - 1, sn[::2]
kr = k[:, None]*rs
F_z = 2*pi*trapezoid(rs*dz*j0(kr), rs, axis=1)
F_r = 2*pi*trapezoid(rs*mr*j1(kr), rs, axis=1)
for F, f in ((F_z, dz), (F_r, mr)):
    direct = 2*pi*trapezoid(rs*f**2, rs)
    assert abs(trapezoid(k*F**2, k)/(2*pi)/direct - 1) < 2e-3
nonlocal_factor = 1 + np.expm1(-k*t)/(k*t)
E_dip = dip*t*trapezoid(k*nonlocal_factor*(F_r**2 - F_z**2), k)/(2*pi)
print(f"Magnetostatic energy density scale: {dip:.5f} eV/nm^3")
print(f"Nonlocal magnetostatic correction: {E_dip:.4f} eV")


# ---------- square lattice: nearest-neighbour bond sum for w = R/z ----------
# The core sits at a plaquette centre; for small R the sum depends on this.
def lattice_sum(size):
    """Sum over bonds of |m_i - m_j|^2; size in lattice spacings."""
    N = 400
    c = np.arange(-N, N) + 0.5
    gx, gy = np.meshgrid(c, c, indexing="ij")
    m = one_core(size)(gx, gy)
    inside = np.sum(np.diff(m, axis=1)**2) + np.sum(np.diff(m, axis=2)**2)
    # continuum energy of the far tail outside the square
    return inside + size**2*(4*pi + 8)/(N - 0.25)**2


for size in (8.0, 1.0):
    ratio = lattice_sum(size)/(8*pi)
    assert ratio < 1
    if size == 8.0:
        assert abs((1 - ratio)*6*size**2 - 1) < 0.01
    print(f"Lattice energy, R={size*a_lat:.2f} nm: {ratio*bound:.4f} eV")
lattice_shift = bound*a_lat**2/(6*radius**2)
print(f"Lattice lowering for w = R/z at the skyrmion radius, not the solved profile: {lattice_shift:.2e} eV")

# ---------- temperature: magnons in the film ----------
kT = const.k*T/eV
mu_B = const.physical_constants["Bohr magneton"][0]
spin_density = Ms/(2*mu_B)*1e-27
stiff = 2*A/spin_density
gap = 2*K/spin_density
layers = int(round(t/a_lat))
magnons = 0.0
for p in range(layers):
    floor = gap + stiff*(p*pi/t)**2
    count = -kT/(4*pi*stiff)*np.log(-np.expm1(-floor/kT))
    # k^2 = exp(s) resolves the small gap
    check = quad(lambda s: np.exp(s)/(4*pi)
                 / np.expm1((floor + stiff*np.exp(s))/kT),
                 -25, np.log(40*kT/stiff), limit=300)[0]
    assert abs(check/count - 1) < 1e-5
    magnons += count
loss = magnons/(spin_density*t)
A_loss = 1 - (1 - loss)**2
assert 0 < loss < 0.3
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Bound divided by kT: {bound/kT:.1f}")
print(f"Magnon gap: {gap:.2e} eV")
print(f"Magnetization loss by magnons: {100*loss:.1f} percent")
print(f"Rough loss of A and of the bound: {100*A_loss:.1f} percent")
print(f"Rough lowering of the bound: {A_loss*bound:.3f} eV")
print("PASS")
```

Output:

```
Textures: charge Q and E_ex/(8 pi A t), dimensionless
  one core, R=1: Q = 1.0000, energy = 1.0000
  one core, R=2: Q = 1.0000, energy = 1.0000
  two cores: Q = 2.0000, energy = 2.0000
  three cores, conjugate: Q = -3.0000, energy = 3.0000
  stretched core: Q = 1.0000, energy = 1.2500
  opposite pair: Q = -0.0000, energy = 1.9550
Stretch factor: 2.0
Exchange stiffness A: 0.100 eV/nm
Film thickness t: 1.00 nm
Effective anisotropy K: 0.0030 eV/nm^3
Interfacial DMI D: 0.0180 eV/nm^2
Magnetization: 1000 kA/m
Atomic spacing: 0.25 nm
Temperature: 300 K
Bound for |Q|=1: 2.5133 eV
Bound for |Q|=1, converted: 4.027e-19 J
Skyrmion radius (mz=0): 9.30 nm
Skyrmion exchange energy: 3.2782 eV
Exchange excess from the square: 0.7650 eV
Skyrmion DMI energy: -3.3465 eV
Skyrmion anisotropy energy: 1.6732 eV
Skyrmion total energy: 1.6050 eV
Bound minus total energy: 0.9083 eV
Magnetostatic energy density scale: 0.00392 eV/nm^3
Nonlocal magnetostatic correction: -0.0282 eV
Lattice energy, R=2.00 nm: 2.5067 eV
Lattice energy, R=0.25 nm: 2.1434 eV
Lattice lowering for w = R/z at the skyrmion radius, not the solved profile: 3.03e-04 eV
Thermal energy kT: 0.02585 eV
Bound divided by kT: 97.2
Magnon gap: 1.11e-04 eV
Magnetization loss by magnons: 5.9 percent
Rough loss of A and of the bound: 11.4 percent
Rough lowering of the bound: 0.288 eV
PASS
```
